# Lead self-energies and basis-invariant transmission with nonorthogonal orbitals: test program

```python
# RESULT UNDER TEST
# For nonorthogonal orbitals, K(z) = z S - H, and each lead gives the self-energy
#   Sigma = K_DA(z) g_A(z) K_AD(z),  g_A = inverse of K in the isolated lead A.
# The transmission T = Tr[Gamma_R G Gamma_L G^dagger] is unchanged by every
# invertible change W of the device functions.
# Symbols: L, R leads; D device; H0, S0 lead cell blocks; H1, S1 blocks from cell n
# to cell n+1; HLD, SLD from last left cell to device; HDR, SDR from device to first
# right cell. Energies are in eV, overlaps are pure numbers.
# Independent road: matching of Bloch and evanescent waves, without self-energies.
import numpy as np
from scipy.linalg import eig, eigh, block_diag
from scipy.constants import e as q_e, h as planck, k as k_B

H0 = np.array([[0.0, -1.0], [-1.0, 0.0]])
S0 = np.array([[1.0, 0.05], [0.05, 1.0]])
H1 = np.array([[-3.0, -0.4], [-0.2, -2.5]])
S1 = np.array([[0.20, 0.03], [0.01, 0.15]])
HD = np.array([[0.5, -2.5, 0.0], [-2.5, -0.5, -2.5], [0.0, -2.5, 1.0]])
SD = np.array([[1.0, 0.18, 0.0], [0.18, 1.0, 0.18], [0.0, 0.18, 1.0]])
HLD = np.array([[-2.0, -0.3, 0.0], [-0.5, -1.0, 0.0]])
SLD = np.array([[0.15, 0.02, 0.0], [0.04, 0.08, 0.0]])
HDR = np.array([[0.0, 0.0], [-0.8, -0.3], [-0.4, -1.8]])
SDR = np.array([[0.0, 0.0], [0.06, 0.02], [0.03, 0.13]])
LEAD = (H0, S0, H1, S1)
DEVICE = (HD, SD, HLD, SLD, HDR, SDR)
ETA = 1e-7
E_WORK = 2.0


def dag(a):
    return np.conj(a).T


def surface_green(z, lead, side):
    """Surface block of the inverse of K for a half-infinite lead, by decimation."""
    h0, s0, h1, s1 = lead
    forward = z * s1 - h1
    backward = z * dag(s1) - dag(h1)
    inward, outward = (forward, backward) if side == "R" else (backward, forward)
    bulk = z * s0 - h0
    surf = bulk.copy()
    for _ in range(80):
        g = np.linalg.inv(bulk)
        step = inward @ g @ outward
        surf = surf - step
        bulk = bulk - step - outward @ g @ inward
        inward = -inward @ g @ inward
        outward = -outward @ g @ outward
        if max(np.abs(inward).max(), np.abs(outward).max()) < 1e-14:
            return np.linalg.inv(surf)
    raise RuntimeError("decimation did not converge")


def device_green(z, dev, lead=LEAD, overlap_factor=1.0):
    """G and both self-energies; overlap_factor=0 gives the faulty coupling -H."""
    hd, sd, hld, sld, hdr, sdr = dev
    zc = z * overlap_factor
    sig_l = ((zc * dag(sld) - dag(hld)) @ surface_green(z, lead, "L")
             @ (zc * sld - hld))
    sig_r = ((zc * sdr - hdr) @ surface_green(z, lead, "R")
             @ (zc * dag(sdr) - dag(hdr)))
    return np.linalg.inv(z * sd - hd - sig_l - sig_r), sig_l, sig_r


def transmission_matrix(E, dev, lead=LEAD, overlap_factor=1.0, eta=ETA):
    g, sig_l, sig_r = device_green(E + 1j * eta, dev, lead, overlap_factor)
    gam_l = 1j * (sig_l - dag(sig_l))
    gam_r = 1j * (sig_r - dag(sig_r))
    return gam_r @ g @ gam_l @ dag(g)


def transmission(E, dev, **options):
    return np.trace(transmission_matrix(E, dev, **options)).real


def change_basis(dev, w):
    hd, sd, hld, sld, hdr, sdr = dev
    return (dag(w) @ hd @ w, dag(w) @ sd @ w, hld @ w, sld @ w,
            dag(w) @ hdr, dag(w) @ sdr)


def lead_modes(E):
    """Solutions c_n = lam^n u of the lead, sorted into right- and left-going."""
    k0, k1 = E * S0 - H0, E * S1 - H1
    n = len(k0)
    zero, one = np.zeros((n, n)), np.eye(n)
    lam, vec = eig(np.block([[zero, one], [-dag(k1), -k0]]),
                   np.block([[one, zero], [zero, k1]]))
    right, left = [], []
    for x, u in zip(lam, vec[:n].T):
        u = u / np.linalg.norm(u)
        if abs(abs(x) - 1) < 1e-7:
            flux = 2 * (x * (u.conj() @ k1 @ u)).imag
            (right if flux > 0 else left).append((x, u / np.sqrt(abs(flux)), True))
        else:
            (right if abs(x) < 1 else left).append((x, u, False))
    assert len(right) == len(left) == n
    return right, left


def wave_matching(E, dev, h_lr=None, s_lr=None):
    """Amplitudes t, r of unit-flux waves sent in from the left, and device vectors."""
    hd, sd, hld, sld, hdr, sdr = dev
    k0, k1 = E * S0 - H0, E * S1 - H1
    kd, kld, kdr = E * sd - hd, E * sld - hld, E * sdr - hdr
    klr = np.zeros((2, 2)) if h_lr is None else E * s_lr - h_lr
    right, left = lead_modes(E)
    ur = np.array([m[1] for m in right]).T
    ul = np.array([m[1] for m in left]).T
    lr = np.array([m[0] for m in right])
    ll = np.array([m[0] for m in left])
    matrix = np.block([
        [dag(k1) @ (ul / ll) + k0 @ ul, kld, klr @ ur],
        [dag(kld) @ ul, kd, kdr @ ur],
        [dag(klr) @ ul, dag(kdr), k0 @ ur + k1 @ (ur * lr)]])
    open_r = [i for i, m in enumerate(right) if m[2]]
    open_l = [i for i, m in enumerate(left) if m[2]]
    t, r, inside = [], [], []
    for i in open_r:
        u, x = ur[:, i], lr[i]
        source = np.concatenate([dag(k1) @ u / x + k0 @ u, dag(kld) @ u,
                                 dag(klr) @ u])
        sol = np.linalg.solve(matrix, -source)
        r.append(sol[:2][open_l])
        inside.append(sol[2:-2])
        t.append(sol[-2:][open_r])
    return np.array(t).T, np.array(r).T, inside


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


for name, mat in [("H0", H0), ("H1", H1), ("HD", HD), ("HLD", HLD), ("HDR", HDR)]:
    show(name + " [eV]", mat.tolist())
for name, mat in [("S0", S0), ("S1", S1), ("SD", SD), ("SLD", SLD), ("SDR", SDR)]:
    show(name, mat.tolist())


# Lead bands and the link between cut current, band slope and norm
def bloch(k):
    p = np.exp(1j * k)
    return H0 + p * H1 + dag(p * H1), S0 + p * S1 + dag(p * S1)


bands = np.array([eigh(*bloch(k), eigvals_only=True)
                  for k in np.linspace(-np.pi, np.pi, 401)])
for b in range(2):
    show(f"lead band {b + 1} range",
         f"{bands[:, b].min():.3f} to {bands[:, b].max():.3f}", "eV")
for lam, u, is_open in lead_modes(E_WORK)[0]:
    assert is_open
    k, dk = np.angle(lam), 1e-4
    b = np.argmin(abs(eigh(*bloch(k), eigvals_only=True) - E_WORK))
    slope = (eigh(*bloch(k + dk), eigvals_only=True)[b]
             - eigh(*bloch(k - dk), eigvals_only=True)[b]) / (2 * dk)
    norm = (u.conj() @ bloch(k)[1] @ u).real
    assert abs(slope * norm - 1) < 1e-5      # modes carry unit flux
    show("right-going wave at 2 eV, k*cell and dE/dk", f"{k:.4f} rad, {slope:.4f} eV")

# Self-energy against the inverse of a long finite system
cells, z = 300, E_WORK + 0.3j
one, up = np.eye(cells), np.eye(cells, k=1)
h_lead = np.kron(one, H0) + np.kron(up, H1) + np.kron(up.T, H1.T)
s_lead = np.kron(one, S0) + np.kron(up, S1) + np.kron(up.T, S1.T)
n = 2 * cells


def assemble(lead, dev_block, left_block, right_block):
    full = block_diag(lead, dev_block, lead)
    full[n - 2:n, n:n + 3] = left_block
    full[n:n + 3, n - 2:n] = left_block.T
    full[n:n + 3, n + 3:n + 5] = right_block
    full[n + 3:n + 5, n:n + 3] = right_block.T
    return full


h_full = assemble(h_lead, HD, HLD, HDR)
s_full = assemble(s_lead, SD, SLD, SDR)
s_min = np.linalg.eigvalsh(s_full)[0]
assert s_min > 0
show("smallest overlap eigenvalue, finite system", f"{s_min:.4f}")
g_full = np.linalg.inv(z * s_full - h_full)[n:n + 3, n:n + 3]
g_dev, sig_l, sig_r = device_green(z, DEVICE)
err = abs(g_full - g_dev).max()
assert err < 1e-8
show("G: self-energy minus full inverse, eta 0.3 eV", f"{err:.1e}", "1/eV")
k_dl, k_dr = z * SLD.T - HLD.T, z * SDR - HDR
g_adj = np.linalg.inv(z * SD - HD
                      - k_dl @ surface_green(z, LEAD, "L") @ dag(k_dl)
                      - k_dr @ surface_green(z, LEAD, "R") @ dag(k_dr))
err_adj = abs(g_full - g_adj).max()
assert err_adj > 1e-3
show("same, second coupling replaced by adjoint", f"{err_adj:.1e}", "1/eV")

# Lead spectral matrix as a sum over normalized lead states
level, phi = eigh(h_lead, s_lead)
weight = 2 * z.imag / ((z.real - level) ** 2 + z.imag ** 2)
spectral_sum = (phi[-2:] * weight) @ phi[-2:].T
g_surf = surface_green(z, LEAD, "L")
assert abs(spectral_sum - 1j * (g_surf - dag(g_surf))).max() < 1e-8

# Transmission against wave matching; faulty coupling -H for comparison
print("E/eV, open channels, T self-energy, T matching, T with coupling -H")
faults, channels = [], set()
for E in (-2.0, 0.0, 2.0, 4.0, 8.0):
    t, r, inside = wave_matching(E, DEVICE)
    T_wave = (abs(t) ** 2).sum()
    T_green = transmission(E, DEVICE)
    T_bare = transmission(E, DEVICE, overlap_factor=0.0)
    assert abs(T_wave + (abs(r) ** 2).sum() - t.shape[1]) < 1e-9
    assert abs(T_wave - T_green) < 1e-5      # limited by finite eta
    _, sl, sr = device_green(E + 1j * ETA, DEVICE)
    for s in (sl, sr):
        assert np.linalg.eigvalsh(1j * (s - dag(s))).min() > -1e-5
    gam_r = 1j * (sr - dag(sr))
    for i, c in enumerate(inside):
        assert abs((c.conj() @ gam_r @ c).real - (abs(t[:, i]) ** 2).sum()) < 1e-5
    if E == 0.0:
        assert abs(T_bare - T_green) < 1e-5
    faults.append(abs(T_bare - T_green))
    channels.add(t.shape[1])
    print(f"{E:5.1f}  {t.shape[1]}  {T_green:.6f}  {T_wave:.6f}  {T_bare:.6f}")
assert max(faults) > 0.02 and channels == {1, 2}

t_work = wave_matching(E_WORK, DEVICE)[0]
T_exact = (abs(t_work) ** 2).sum()
eta_err = [abs(transmission(E_WORK, DEVICE, eta=x) - T_exact)
           for x in (1e-3, 1e-5, 1e-7)]
assert eta_err[0] > eta_err[1] and eta_err[2] < 1e-5
show("T error at 2 eV for eta = 1e-3, 1e-5, 1e-7 eV",
     ", ".join(f"{x:.1e}" for x in eta_err))

# Change of energy zero
a = 5.0
lead_shift = (H0 + a * S0, S0, H1 + a * S1, S1)
dev_shift = (HD + a * SD, SD, HLD + a * SLD, SLD, HDR + a * SDR, SDR)
T0 = transmission(E_WORK, DEVICE)
T_zero = transmission(E_WORK + a, dev_shift, lead=lead_shift)
T_bare0 = transmission(E_WORK, DEVICE, overlap_factor=0.0)
T_bare_zero = transmission(E_WORK + a, dev_shift, lead=lead_shift, overlap_factor=0.0)
assert abs(T_zero - T0) < 1e-6 and abs(T_bare_zero - T_bare0) > 1e-2
show("energy zero moved by 5 eV: T, T with coupling -H",
     f"{T_zero:.6f}, {T_bare_zero:.6f}")

# Changes of device basis: all blocks are transformed, all else is recomputed
W = np.array([[1.0, 1.0, 0.0], [0.0, 2.0, 1.0], [1.0, 0.0, 1.0]])
show("W", W.tolist())
show("det W", f"{np.linalg.det(W):.3f}")
dev_w = change_basis(DEVICE, W)
T_w = transmission(E_WORK, dev_w)
s_val, s_vec = np.linalg.eigh(SD)
dev_orth = change_basis(DEVICE, (s_vec / np.sqrt(s_val)) @ s_vec.T)
assert abs(dev_orth[1] - np.eye(3)).max() < 1e-12
T_orth = transmission(E_WORK, dev_orth)
assert abs(T_w - T0) < 1e-9 and abs(T_orth - T0) < 1e-9
show("T at 2 eV: original, W, orthogonalized device",
     f"{T0:.9f}, {T_w:.9f}, {T_orth:.9f}")
traces = []
for dev in (DEVICE, dev_w):
    s = device_green(E_WORK + 1j * ETA, dev)[1]
    traces.append(np.trace(1j * (s - dag(s))).real)
assert abs(traces[0] - traces[1]) > 0.1
show("trace of Gamma_L: original, W", f"{traces[0]:.4f}, {traces[1]:.4f}", "eV")
eig_wave = np.sort(np.linalg.eigvalsh(dag(t_work) @ t_work))[::-1]
for dev in (DEVICE, dev_w):
    vals = np.sort(np.linalg.eigvals(transmission_matrix(E_WORK, dev)).real)[::-1]
    assert abs(vals[:2] - eig_wave).max() < 1e-5
show("transmission eigenvalues at 2 eV", ", ".join(f"{x:.6f}" for x in eig_wave))
rng = np.random.default_rng(7)
worst = 0.0
for _ in range(30):
    w = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
    if np.linalg.cond(w) < 100:
        worst = max(worst, abs(transmission(E_WORK, change_basis(DEVICE, w)) - T0))
assert 0 < worst < 1e-9
show("largest T change, random complex W", f"{worst:.1e}")
q1 = np.linalg.qr(rng.normal(size=(3, 3)))[0]
q2 = np.linalg.qr(rng.normal(size=(3, 3)))[0]
w_bad = q1 @ np.diag([1.0, 1e-2, 1e-4]) @ q2
bad = abs(transmission(E_WORK, change_basis(DEVICE, w_bad)) - T0)
assert bad < 1e-5                            # rounding grows steeply with cond(W)
show("T change for W of condition number 1e4", f"{bad:.1e}")
T_bare_w = transmission(E_WORK, dev_w, overlap_factor=0.0)
assert abs(T_bare_w - T_bare0) < 1e-9
show("coupling -H at 2 eV: original, W", f"{T_bare0:.6f}, {T_bare_w:.6f}")
T_half = transmission(E_WORK, dev_w[:2] + DEVICE[2:])
low_states = eigh(HD, SD)[1][:, :2]
T_cut = transmission(E_WORK, change_basis(DEVICE, low_states))
assert abs(T_half - T0) > 1e-3 and abs(T_cut - T0) > 1e-3
show("T with W but couplings untransformed", f"{T_half:.6f}")
show("T with highest device level dropped", f"{T_cut:.6f}")

# Conductance and size of neglected effects
G0 = 2 * q_e ** 2 / planck * 1e6
show("2e^2/h", f"{G0:.4f}", "uS")
show("conductance at Fermi energy 2 eV, 0 K", f"{G0 * T0:.3f}", "uS")
kT = k_B * 300 / q_e
grid = np.linspace(-0.5, 0.5, 101)
thermal = (grid[1] - grid[0]) / (4 * kT * np.cosh(grid / (2 * kT)) ** 2)
assert abs(thermal.sum() - 1) < 1e-6
T_300 = sum(w * transmission(E_WORK + x, DEVICE) for w, x in zip(thermal, grid))
show("conductance at 300 K", f"{G0 * T_300:.3f}", "uS")
h_lr, s_lr = -0.1 * np.eye(2), 0.005 * np.eye(2)
T_direct = (abs(wave_matching(E_WORK, DEVICE, h_lr, s_lr)[0]) ** 2).sum()


def enlarged(cell, dev_block, left_block, right_block, direct):
    return np.block([[cell, left_block, direct],
                     [left_block.T, dev_block, right_block],
                     [direct.T, right_block.T, cell]])


gap = np.zeros((2, 5))
big = (enlarged(H0, HD, HLD, HDR, h_lr), enlarged(S0, SD, SLD, SDR, s_lr),
       np.hstack([H1, gap]), np.hstack([S1, gap]),
       np.vstack([gap.T, H1]), np.vstack([gap.T, S1]))
T_big = transmission(E_WORK, big)
assert abs(T_big - T_direct) < 1e-5
show("direct L-R coupling: H and S diagonal", f"{h_lr[0, 0]} eV, {s_lr[0, 0]}")
show("T with it: matching, enlarged device", f"{T_direct:.6f}, {T_big:.6f}")
U = 0.5
dev_u = (HD + U * SD, SD, HLD + U / 2 * SLD, SLD, HDR + U / 2 * SDR, SDR)
show("T with device potential raised by 0.5 eV", f"{transmission(E_WORK, dev_u):.6f}")
print("done: every assertion held")
```

Printed output:

```
H0 [eV]: [[0.0, -1.0], [-1.0, 0.0]]
H1 [eV]: [[-3.0, -0.4], [-0.2, -2.5]]
HD [eV]: [[0.5, -2.5, 0.0], [-2.5, -0.5, -2.5], [0.0, -2.5, 1.0]]
HLD [eV]: [[-2.0, -0.3, 0.0], [-0.5, -1.0, 0.0]]
HDR [eV]: [[0.0, 0.0], [-0.8, -0.3], [-0.4, -1.8]]
S0: [[1.0, 0.05], [0.05, 1.0]]
S1: [[0.2, 0.03], [0.01, 0.15]]
SD: [[1.0, 0.18, 0.0], [0.18, 1.0, 0.18], [0.0, 0.18, 1.0]]
SLD: [[0.15, 0.02, 0.0], [0.04, 0.08, 0.0]]
SDR: [[0.0, 0.0], [0.06, 0.02], [0.03, 0.13]]
lead band 1 range: -4.950 to 6.970 eV
lead band 2 range: -3.060 to 10.196 eV
right-going wave at 2 eV, k*cell and dE/dk: 1.7287 rad, 6.1495 eV
right-going wave at 2 eV, k*cell and dE/dk: 2.0503 rad, 6.7203 eV
smallest overlap eigenvalue, finite system: 0.5990
G: self-energy minus full inverse, eta 0.3 eV: 6.8e-13 1/eV
same, second coupling replaced by adjoint: 9.6e-03 1/eV
E/eV, open channels, T self-energy, T matching, T with coupling -H
 -2.0  2  0.743878  0.743878  0.919281
  0.0  2  0.882254  0.882254  0.882254
  2.0  2  0.848827  0.848827  0.677237
  4.0  2  0.684737  0.684737  0.348780
  8.0  1  0.038142  0.038142  0.002965
T error at 2 eV for eta = 1e-3, 1e-5, 1e-7 eV: 1.1e-03, 1.1e-05, 1.1e-07
energy zero moved by 5 eV: T, T with coupling -H: 0.848827, 0.153242
W: [[1.0, 1.0, 0.0], [0.0, 2.0, 1.0], [1.0, 0.0, 1.0]]
det W: 3.000
T at 2 eV: original, W, orthogonalized device: 0.848826841, 0.848826841, 0.848826841
trace of Gamma_L: original, W: 3.8506, 12.8444 eV
transmission eigenvalues at 2 eV: 0.848827, -0.000000
largest T change, random complex W: 1.1e-14
T change for W of condition number 1e4: 7.3e-07
coupling -H at 2 eV: original, W: 0.677237, 0.677237
T with W but couplings untransformed: 0.358416
T with highest device level dropped: 0.657335
2e^2/h: 77.4809 uS
conductance at Fermi energy 2 eV, 0 K: 65.768 uS
conductance at 300 K: 65.770 uS
direct L-R coupling: H and S diagonal: -0.1 eV, 0.005
T with it: matching, enlarged device: 0.848686, 0.848686
T with device potential raised by 0.5 eV: 0.970623
done: every assertion held
```
